**Coherent recoil from a diatomic projectile: trajectories and impulse formulas**

The program tests the rule that two projectile atoms giving a free target the momenta P1 and P2 leave it the energy |P1+P2|²/2M, which is four times the single-atom value when P1 = P2. Here M is the atomic mass, E the energy per atom, b the impact parameter, d the bond length, s its projection normal to the velocity, and K = Z1Z2e²/(4πε0). For silicon atoms with the ZBL potential, it asserts that Newtonian trajectories agree with the impulse formula, the scattering integral, the vector sum and the target-shift formula within stated tolerances. It also asserts the 1:3 division of the loss between leading and trailing atom at 10 MeV per atom, the closed form of the interference integral against plane quadrature, and the cosine factor for a bound target. The output shows a recoil of 8.93 eV from one atom and 34.15 eV from an aligned 2 MeV Si2 ion at b = 0.03 nm. The aligned molecule gives targets beyond b = 0.02 nm 1.88 times the energy that two separated atoms give, but its total nuclear stopping is 0.69 times theirs, because hard collisions remove targets from the path of the trailing atom. Forces between the projectile atoms during a collision, electronic stopping and crystal order are left out.

## Program and output

```python
# RESULT UNDER TEST: two projectile atoms that give a free target atom the
# momenta P1 and P2 leave it the energy |P1+P2|^2/(2M): four times the
# single-atom value if P1 = P2, not twice.  The limits of this rule and its
# effect on the total nuclear stopping are tested as well.
# Symbols: K = Z1 Z2 e^2/(4 pi eps0) [eV nm]; E = energy per atom [eV];
# b = impact parameter, d = bond length, s = bond projected on the plane
# normal to the velocity [nm]; kappa, c = ZBL screening constants.
# Projectile and target atoms are all silicon, of equal mass M.
# Trajectories use the projectile speed v as unit of speed and nm as length.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import k0, k1

Z = 14
MASS_U = 28.0
E = 1.0e6
BOND = 0.225
THRESHOLD = 15.0
PHONON_HZ = 15e12
CHARGE = 4
COULOMB = const.e / (4 * math.pi * const.epsilon_0) * 1e9
K = Z * Z * COULOMB
A_SCREEN = (0.8854 * const.physical_constants["Bohr radius"][0] * 1e9
            / (2 * Z**0.23))
c = np.array([0.18175, 0.50986, 0.28022, 0.02817])
kappa = np.array([3.19980, 0.94229, 0.40290, 0.20162]) / A_SCREEN
TERMS = list(zip(c.tolist(), kappa.tolist()))


def impulse_shape(b):
    """G(b): the transverse momentum transfer is 2 K G / v."""
    b = np.asarray(b, dtype=float)
    return sum(ci * ki * k1(ki * b) for ci, ki in TERMS)


def impulse_energy(b, energy):
    return K**2 * impulse_shape(b)**2 / energy


def trajectory(energy, atoms):
    """Newtonian motion; atoms = [(transverse position, lag), ...].
    Returns work done on target by each atom, target energy, atom losses."""
    start = 0.5
    y0 = [0.0, 0.0, 0.0, 0.0]
    for x, lag in atoms:
        y0 += [x, -start - lag, 0.0, 1.0, 0.0]
    n = len(atoms)
    scale = K / (2 * energy)

    def rhs(t, y):
        y = y.tolist()
        tx, tz, ux, uz = y[:4]
        ax = az = 0.0
        out = [ux, uz, 0.0, 0.0]
        for i in range(n):
            x, z, vx, vz, _ = y[4 + 5 * i: 9 + 5 * i]
            dx, dz = tx - x, tz - z
            r = math.sqrt(dx * dx + dz * dz)
            f = 0.0
            for ci, ki in TERMS:
                f += ci * math.exp(-ki * r) * (1 + ki * r)
            f *= scale / r**3
            fx, fz = f * dx, f * dz
            ax += fx
            az += fz
            out += [vx, vz, -fx, -fz, 2 * (fx * ux + fz * uz)]
        out[2], out[3] = ax, az
        return out

    t_end = 2 * start + max(lag for _, lag in atoms)
    sol = solve_ivp(rhs, (0, t_end), y0, method="DOP853", rtol=1e-9,
                    atol=1e-13, max_step=0.02)
    assert sol.success
    y = sol.y[:, -1]
    work = energy * y[8::5]
    target = energy * (y[2]**2 + y[3]**2)
    losses = energy * (1 - y[6::5]**2 - y[7::5]**2)
    return work, target, losses


gl_x, gl_w = np.polynomial.legendre.leggauss(100)
unit_x, unit_w = (gl_x + 1) / 2, gl_w / 2


def potential(r):
    return K / r * sum(ci * np.exp(-ki * r) for ci, ki in TERMS)


def scattering_energy(b, energy):
    """Single-collision recoil energy from the classical scattering angle."""
    e_cm = energy / 2
    r0 = brentq(lambda r: 1 - potential(r) / e_cm - (b / r)**2,
                1e-5, b + 0.1, xtol=1e-17, rtol=1e-14)
    x = 1 - unit_x**2
    root = np.sqrt(1 - potential(r0 / x) / e_cm - (b * x / r0)**2)
    theta = math.pi - 2 * b / r0 * np.sum(unit_w * 2 * unit_x / root)
    return energy * math.sin(theta / 2)**2


def overlap(s):
    """Closed form of (1/2pi) * integral of G1.G2 over the plane."""
    total = 0.0
    for i, (ci, ki) in enumerate(TERMS):
        for j, (cj, kj) in enumerate(TERMS):
            if i == j:
                term = k0(ki * s) - ki * s / 2 * k1(ki * s)
            else:
                term = ((ki**2 * k0(ki * s) - kj**2 * k0(kj * s))
                        / (ki**2 - kj**2))
            total += ci * cj * term
    return total


def overlap_by_quadrature(s):
    """The same quantity from its definition, by symmetry on a quarter."""
    r_max = 1.0
    phi_c = math.acos(s / (2 * r_max))
    total = 0.0
    for lo, hi in [(0, phi_c), (phi_c, math.pi)]:
        phi = (lo + (hi - lo) * unit_x)[:, None]
        if lo == 0:
            top = s / (2 * np.cos(phi))
        else:
            top = np.full_like(phi, r_max)
        rho = top * unit_x[None, :]**2
        jac = top * 2 * unit_x[None, :] * unit_w[None, :]
        r2 = np.sqrt(rho**2 + s**2 - 2 * rho * s * np.cos(phi))
        dot = (impulse_shape(rho) * impulse_shape(r2)
               * (rho - s * np.cos(phi)) / r2)
        total += np.sum((hi - lo) * unit_w[:, None] * jac * rho * dot)
    return 4 * total / (2 * math.pi)


# Impulse formula against the integrated transverse force.
b_ex = 0.03


def transverse_force(z):
    r = math.hypot(b_ex, z)
    return b_ex / r**3 * sum(ci * math.exp(-ki * r) * (1 + ki * r)
                             for ci, ki in TERMS)


direct = 2 * quad(transverse_force, 0, 1.5, points=[0.03, 0.1, 0.3],
                  epsabs=1e-10)[0]
assert abs(direct / (2 * impulse_shape(b_ex)) - 1) < 1e-6

# Single collision: trajectory, scattering integral and impulse formula.
for b in (0.001, b_ex):
    t_traj = trajectory(E, [(b, 0.0)])[1]
    assert abs(t_traj / scattering_energy(b, E) - 1) < 1e-3
T_single = trajectory(E, [(b_ex, 0.0)])[1]
assert abs(impulse_energy(b_ex, E) / T_single - 1) < 0.03

# Aligned pair: factor four, division of the loss, target shift.
work, T_pair, losses = trajectory(E, [(b_ex, 0.0), (b_ex, BOND)])
assert np.allclose(work, losses, rtol=0.01)
shift = BOND * math.sqrt(T_single / E)
predicted = float((1 + impulse_shape(b_ex + shift)
                   / impulse_shape(b_ex))**2)
assert abs(predicted - T_pair / T_single) < 0.05
E_fast = 1e7
T_fast = trajectory(E_fast, [(b_ex, 0.0)])[1]
work_fast, pair_fast, _ = trajectory(E_fast, [(b_ex, 0.0), (b_ex, BOND)])
assert abs(pair_fast / T_fast - 4) < 0.05
assert abs(work_fast[0] / T_fast - 1) < 0.02
assert abs(work_fast[1] / T_fast - 3) < 0.05
assert T_single < THRESHOLD < T_pair

# Simultaneous passage: equal shares, unequal impulses, opposed impulses.
work_side, pair_side, _ = trajectory(E_fast, [(b_ex, 0.0), (b_ex, 0.0)])
assert np.allclose(work_side / T_fast, 2, atol=0.03)
unequal = trajectory(E_fast, [(0.025, 0.0), (0.04, 0.0)])[1]
vector_sum = (K**2 * (impulse_shape(0.025) + impulse_shape(0.04))**2
              / E_fast)
assert abs(unequal / vector_sum - 1) < 0.01
T_middle = trajectory(E, [(b_ex, 0.0), (-b_ex, 0.0)])[1]
assert T_middle < 1e-3 * 2 * T_single

# From hard to soft collisions of the aligned molecule.
scan = []
for b in (0.003, 0.01, 0.03, 0.06):
    one = scattering_energy(b, E)
    two = trajectory(E, [(b, 0.0), (b, BOND)])[1]
    scan.append((b, one, two / one))
assert scan[0][2] < 2 < scan[2][2] < scan[3][2] < 4.02

# Stopping cross section of the aligned molecule, hard and soft parts.
B_SPLIT = 0.02


def stopping(b_low, b_high, nodes):
    x, w = np.polynomial.legendre.leggauss(nodes)
    span = math.log(b_high / b_low)
    b_values = b_low * np.exp(span * (x + 1) / 2)
    weights = span / 2 * w * 2 * math.pi * b_values**2
    one = np.array([scattering_energy(b, E) for b in b_values])
    two = np.array([trajectory(E, [(b, 0.0), (b, BOND)])[1]
                    for b in b_values])
    return float(weights @ one), float(weights @ two)


hard_one, hard_pair = stopping(3e-6, B_SPLIT, 26)
soft_one, soft_pair = stopping(B_SPLIT, 0.3, 14)
S_one = hard_one + soft_one
S_pair = hard_pair + soft_pair
assert hard_pair < 2 * hard_one
assert 1.5 < soft_pair / (2 * soft_one) < 2.01

# Interference summed over all targets in the impulse limit.
for s in (0.02, 0.1):
    assert abs(overlap_by_quadrature(s) - overlap(s)) < 1e-4
s_zero = brentq(overlap, 0.005, 0.2)
assert overlap(0.5 * s_zero) > 0 > overlap(1.5 * s_zero)


def gain_percent(value):
    return 100 * 4 * math.pi * K**2 / E * value / (2 * S_one)


average = quad(lambda mu: overlap(BOND * math.sqrt(1 - mu * mu)), 0, 1,
               epsabs=1e-10, limit=200)[0]
fourier = quad(lambda k: k**2 * float(np.sum(c / (k**2 + kappa**2)))**2,
               0, np.inf, weight="sin", wvar=BOND, epsabs=1e-10,
               limlst=300)[0] / BOND
assert abs(average - fourier) < 1e-6

# Broadside molecule, target on the bond line at three bond lengths.
near, far = 2.5 * BOND, 3.5 * BOND
g_near, g_far = float(impulse_shape(near)), float(impulse_shape(far))
ratio_screened = (g_near + g_far)**2 / (g_near**2 + g_far**2)
ratio_coulomb = (1 / near + 1 / far)**2 / (1 / near**2 + 1 / far**2)
assert ratio_screened < ratio_coulomb < 2


# Bound target: a driven oscillator of unit frequency, pulses one apart.
def oscillator_energy(delays):
    def rhs(t, y):
        force = sum(math.exp(-((t - 2 - q) / 0.1)**2) for q in delays)
        return [y[1], -y[0] + force]
    y = solve_ivp(rhs, (0, 6), [0, 0], rtol=1e-9, atol=1e-12,
                  max_step=0.02).y[:, -1]
    return (y[0]**2 + y[1]**2) / 2


bound_ratio = oscillator_energy([0, 1]) / oscillator_energy([0])
assert abs(bound_ratio - (2 + 2 * math.cos(1))) < 1e-5

speed = math.sqrt(2 * E * const.e / (MASS_U * const.atomic_mass))
delay = BOND * 1e-9 / speed
phase = 2 * math.pi * PHONON_HZ * delay

# Coulomb repulsion of the two stripped atoms: depth where d has doubled.
reduced_mass = MASS_U * const.atomic_mass / 2
pair_energy = CHARGE**2 * COULOMB / BOND * const.e
closed = math.sqrt(2) + math.asinh(1)
raw = quad(lambda r: 1 / math.sqrt(1 - 1 / r), 1, 2)[0]
assert abs(raw - closed) < 1e-6
double_time = (BOND * 1e-9 * math.sqrt(reduced_mass / (2 * pair_energy))
               * closed)

print(f"Energy per Si atom: {E/1e6:.1f} MeV; molecule: {2*E/1e6:.1f} MeV")
print(f"Bond length d (rough): {BOND:.3f} nm")
print(f"K = Z1 Z2 e^2/(4 pi eps0): {K:.2f} eV nm")
print(f"ZBL screening length: {A_SCREEN:.5f} nm")
print(f"Longest ZBL decay length 1/kappa: {1/kappa[-1]:.4f} nm")
print(f"Speed: {speed:.3e} m/s; delay d/v: {delay*1e15:.3f} fs")
print(f"Example impact parameter b: {b_ex:.3f} nm")
print(f"G(b): {float(impulse_shape(b_ex)):.3f} 1/nm")
print(f"Recoil, one atom, impulse formula: "
      f"{float(impulse_energy(b_ex, E)):.2f} eV")
print(f"Recoil, one atom, trajectory: {T_single:.2f} eV")
print(f"Two separated atoms, sum: {2*T_single:.2f} eV")
print(f"Recoil, aligned pair, trajectory: {T_pair:.2f} eV")
print(f"Displacement threshold (rough): {THRESHOLD:.0f} eV")
print(f"Pair/single: {T_pair/T_single:.3f}; shift formula: {predicted:.3f}")
print(f"Target shift before second kick: {shift:.5f} nm")
print(f"Loss of leading atom: {work[0]:.2f} eV; trailing: {work[1]:.2f} eV")
print(f"At {E_fast/1e6:.0f} MeV per atom: pair/single "
      f"{pair_fast/T_fast:.3f}")
print(f"  leading/single {work_fast[0]/T_fast:.3f}, "
      f"trailing/single {work_fast[1]/T_fast:.3f}")
print(f"  side by side: each/single {work_side[0]/T_fast:.3f}")
print(f"Target midway between atoms, recoil: {T_middle:.1e} eV")
for b, one, ratio in scan:
    print(f"Aligned, b={b:.3f} nm: single {one:.3f} eV, "
          f"pair/single {ratio:.3f}")
print(f"Single-atom stopping cross section: {S_one:.3f} eV nm^2")
print(f"  part b<{B_SPLIT} nm: {hard_one:.3f}; "
      f"part b>{B_SPLIT} nm: {soft_one:.4f} eV nm^2")
print(f"Aligned pair: {S_pair:.3f} eV nm^2")
print(f"  part b<{B_SPLIT} nm: {hard_pair:.3f}; "
      f"part b>{B_SPLIT} nm: {soft_pair:.4f} eV nm^2")
print(f"Pair/(two separated): hard {hard_pair/(2*hard_one):.3f}, "
      f"soft {soft_pair/(2*soft_one):.3f}, total {S_pair/(2*S_one):.3f}")
print(f"Interference changes sign at s0: {s_zero:.4f} nm")
for s in (0.01, 0.02, 0.05, BOND):
    print(f"Impulse-limit change of stopping, s={s:.3f} nm: "
          f"{gain_percent(overlap(s)):+.4f} %")
print(f"Same, random bond directions: {gain_percent(average):+.5f} %")
print(f"Scale sqrt(K d/E) of the knocked-out zone: "
      f"{math.sqrt(K*BOND/E):.4f} nm")
print(f"Broadside at 3d, pair/(separated): Coulomb {ratio_coulomb:.3f}, "
      f"ZBL {ratio_screened:.3f}")
print(f"Lattice frequency (rough): {PHONON_HZ/1e12:.0f} THz; "
      f"phase omega d/v: {phase:.4f} rad")
print(f"Loss of cross term by binding: {100*(1-math.cos(phase)):.4f} %")
print(f"Charge per atom (rough, unscreened): +{CHARGE} e")
print(f"Bond doubled after {double_time*1e15:.2f} fs, "
      f"depth {speed*double_time*1e9:.1f} nm")
print("PASS")
```

Running it gives:

```
Energy per Si atom: 1.0 MeV; molecule: 2.0 MeV
Bond length d (rough): 0.225 nm
K = Z1 Z2 e^2/(4 pi eps0): 282.23 eV nm
ZBL screening length: 0.01277 nm
Longest ZBL decay length 1/kappa: 0.0633 nm
Speed: 2.625e+06 m/s; delay d/v: 0.086 fs
Example impact parameter b: 0.030 nm
G(b): 10.622 1/nm
Recoil, one atom, impulse formula: 8.99 eV
Recoil, one atom, trajectory: 8.93 eV
Two separated atoms, sum: 17.87 eV
Recoil, aligned pair, trajectory: 34.15 eV
Displacement threshold (rough): 15 eV
Pair/single: 3.822; shift formula: 3.821
Target shift before second kick: 0.00067 nm
Loss of leading atom: 8.93 eV; trailing: 25.21 eV
At 10 MeV per atom: pair/single 3.981
  leading/single 1.000, trailing/single 2.982
  side by side: each/single 1.999
Target midway between atoms, recoil: 8.1e-05 eV
Aligned, b=0.003 nm: single 7095.903 eV, pair/single 1.135
Aligned, b=0.010 nm: single 362.450 eV, pair/single 2.532
Aligned, b=0.030 nm: single 8.934 eV, pair/single 3.822
Aligned, b=0.060 nm: single 0.320 eV, pair/single 3.977
Single-atom stopping cross section: 1.648 eV nm^2
  part b<0.02 nm: 1.599; part b>0.02 nm: 0.0493 eV nm^2
Aligned pair: 2.269 eV nm^2
  part b<0.02 nm: 2.084; part b>0.02 nm: 0.1856 eV nm^2
Pair/(two separated): hard 0.652, soft 1.884, total 0.688
Interference changes sign at s0: 0.0338 nm
Impulse-limit change of stopping, s=0.010 nm: +9.4030 %
Impulse-limit change of stopping, s=0.020 nm: +2.1222 %
Impulse-limit change of stopping, s=0.050 nm: -0.3397 %
Impulse-limit change of stopping, s=0.225 nm: -0.0073 %
Same, random bond directions: -0.00642 %
Scale sqrt(K d/E) of the knocked-out zone: 0.0080 nm
Broadside at 3d, pair/(separated): Coulomb 1.946, ZBL 1.048
Lattice frequency (rough): 15 THz; phase omega d/v: 0.0081 rad
Loss of cross term by binding: 0.0033 %
Charge per atom (rough, unscreened): +4 e
Bond doubled after 13.75 fs, depth 36.1 nm
PASS
```
